# Pairwise thermostats, momentum conservation and hydrodynamic screening by Langevin friction: a numerical check

```python
"""
Result under test
-----------------
Pair friction  -g w_D(r) (e.v_ij) e  and pair noise  s w_R(r) xi_ij e  leave
exp(-H/kT) stationary exactly when  g w_D = s^2 w_R^2 / (2 kT), and they
conserve total momentum.  Langevin friction at rate gamma instead screens
the flow beyond  ell = sqrt(nu/gamma): vorticity decays exponentially, while
incompressibility leaves a dipolar 1/r^3 flow.

Symbols: e = unit vector between two particles, v_ij = relative velocity,
g = pair friction coefficient, s = noise strength, w_D, w_R = weights,
nu = kinematic viscosity, eta = dynamic viscosity, x = r/ell.
Particle simulations use reduced units: cutoff = mass = kT = 1.
"""
import itertools
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import dblquad


# ---------- Fokker-Planck operator for three unequal particles in a plane
def fokker_planck_residual(friction, noise_squared, drag_power, kT):
    """Return (full operator on rho)/rho, pair formula, noise matrix, positions."""
    q = sp.symbols("q0:6", real=True)
    p = sp.symbols("p0:6", real=True)
    masses = [1.0, 2.0, 1.5]
    pairs = list(itertools.combinations(range(3), 2))
    potential = 0
    drag_force = [sp.Integer(0)] * 6
    noise = sp.zeros(6, 3)
    pair_data = []
    for column, (i, j) in enumerate(pairs):
        d = [q[2 * i + a] - q[2 * j + a] for a in range(2)]
        r = sp.sqrt(d[0] ** 2 + d[1] ** 2)
        e = [d[0] / r, d[1] / r]
        potential += sp.exp(-r ** 2) + 0.3 * r ** 2
        speed = sum(e[a] * (p[2 * i + a] / masses[i] - p[2 * j + a] / masses[j])
                    for a in range(2))
        weight = 1 - r
        for a in range(2):
            force = -friction * weight ** drag_power * speed * e[a]
            drag_force[2 * i + a] += force
            drag_force[2 * j + a] -= force
            noise[2 * i + a, column] = sp.sqrt(noise_squared) * weight * e[a]
            noise[2 * j + a, column] = -noise[2 * i + a, column]
        pair_data.append((i, j, weight, speed))
    energy = potential + sum(p[n] ** 2 / (2 * masses[n // 2]) for n in range(6))
    rho = sp.exp(-energy / kT)
    point = dict(zip(q + p, [0.0, 0.0, 0.5, 0.2, 0.1, 0.6,
                             0.7, -0.4, 0.3, 1.1, -0.8, 0.5]))
    total = 0.0
    for n in range(6):
        term = (-p[n] / masses[n // 2] * sp.diff(rho, q[n])
                + sp.diff(potential, q[n]) * sp.diff(rho, p[n])
                - sp.diff(drag_force[n] * rho, p[n]))
        total += float(term.subs(point).evalf())
    noise_number = np.array(noise.subs(point).evalf().tolist(), dtype=float)
    diffusion = noise_number @ noise_number.T
    for n in range(6):
        for m in range(6):
            curvature = float(sp.diff(rho, p[n], p[m]).subs(point).evalf())
            total += 0.5 * diffusion[n, m] * curvature
    formula = 0.0
    for i, j, weight, speed in pair_data:
        w = float(weight.subs(point).evalf())
        u = float(speed.subs(point).evalf())
        mismatch = friction * w ** drag_power - noise_squared * w ** 2 / (2 * kT)
        formula += mismatch * (1 / masses[i] + 1 / masses[j] - u ** 2 / kT)
    positions = np.array([point[c] for c in q])
    return total / float(rho.subs(point).evalf()), formula, noise_number, positions


fp_kT, fp_friction = 1.3, 2.0
fp_noise2 = 2 * fp_friction * fp_kT
good_residual, _, noise_matrix, places = fokker_planck_residual(
    fp_friction, fp_noise2, 2, fp_kT)
bad_residual, bad_formula, _, _ = fokker_planck_residual(
    fp_friction, fp_noise2, 1, fp_kT)
assert abs(good_residual) < 1e-10
assert abs(bad_residual) > 1e-2
assert abs(bad_residual - bad_formula) < 1e-9

# Noise must not change total momentum or angular momentum.
shift_x = np.tile([1.0, 0.0], 3)
shift_y = np.tile([0.0, 1.0], 3)
rotation = np.column_stack([-places[1::2], places[0::2]]).ravel()
for generator in (shift_x, shift_y, rotation):
    assert np.max(np.abs(generator @ noise_matrix)) < 1e-12

# ---------- particle simulations in a periodic square
count, box, step = 108, 6.0, 0.04
pair_friction, repulsion = 4.5, 10.0
noise_strength = np.sqrt(2 * pair_friction)
wave = 2 * np.pi / box
upper = np.triu(np.ones((count, count), dtype=bool), 1)


def simulate(steps, warmup, drag_power, bath_rate, push, seed):
    """Implicit-midpoint friction; returns temperature, wave amplitudes, momenta."""
    rng = np.random.default_rng(seed)
    pos = rng.random((2, count)) * box
    vel = rng.normal(size=(2, count))
    vel -= vel.mean(axis=1, keepdims=True)
    temperatures, amplitudes, momenta = [], [], []
    for n in range(steps):
        pos += 0.5 * step * vel
        dx = pos[0][:, None] - pos[0]
        dy = pos[1][:, None] - pos[1]
        dx -= box * np.rint(dx / box)
        dy -= box * np.rint(dy / box)
        r2 = dx * dx + dy * dy
        i, j = np.nonzero((r2 < 1.0) & upper)
        r = np.sqrt(r2[i, j])
        ex, ey = dx[i, j] / r, dy[i, j] / r
        weight = 1.0 - r

        def scatter(strength):
            fx, fy = strength * ex, strength * ey
            return np.array([
                np.bincount(i, fx, count) - np.bincount(j, fx, count),
                np.bincount(i, fy, count) - np.bincount(j, fy, count)])

        impulse = (repulsion * weight * step + noise_strength * weight
                   * np.sqrt(step) * rng.normal(size=r.size))
        start = vel + scatter(impulse)
        profile = np.sin(wave * pos[0])
        if push:
            start[1] += step * push * (profile - profile.mean())
        if bath_rate:
            start += np.sqrt(2 * bath_rate * step) * rng.normal(size=vel.shape)
        drag = pair_friction * weight ** drag_power * step
        new = vel
        for _ in range(4):
            mid = 0.5 * (vel + new)
            closing = ex * (mid[0][i] - mid[0][j]) + ey * (mid[1][i] - mid[1][j])
            new = start - scatter(drag * closing) - bath_rate * step * mid
        vel = new
        momenta.append(vel.sum(axis=1))
        if n >= warmup:
            temperatures.append(np.sum(vel ** 2) / (2 * count - 2))
            amplitudes.append(2 * np.mean(vel[1] * profile))
        pos += 0.5 * step * vel
    return np.mean(temperatures), np.array(amplitudes), np.array(momenta)


def mean_and_error(series, blocks=10):
    means = np.array([b.mean() for b in np.array_split(series, blocks)])
    return series.mean(), means.std(ddof=1) / np.sqrt(blocks)


temperature_good, _, _ = simulate(1500, 400, 2, 0.0, 0.0, 1)
temperature_bad, _, _ = simulate(1500, 400, 1, 0.0, 0.0, 2)
assert abs(temperature_good - 1) < 0.04
assert abs(temperature_bad - 1) > 0.2

push, bath_rate, run_steps, warm_steps = 0.25, 0.5, 7000, 800
_, series_pair, momentum_pair = simulate(run_steps, warm_steps, 2, 0.0, push, 3)
_, series_bath, momentum_bath = simulate(run_steps, warm_steps, 2, bath_rate, push, 4)
amp_pair, err_pair = mean_and_error(series_pair)
amp_bath, err_bath = mean_and_error(series_bath)
inferred_rate = push / amp_bath - push / amp_pair
inferred_error = push * np.hypot(err_bath / amp_bath ** 2, err_pair / amp_pair ** 2)
viscosity_pair = push / (amp_pair * wave ** 2)
length_sim = np.sqrt(viscosity_pair / bath_rate)
largest_momentum = np.max(np.abs(momentum_pair))
bath_momentum_ratio = np.mean(momentum_bath[warm_steps:] ** 2) / count
assert largest_momentum < 1e-9
assert 0.6 < bath_momentum_ratio < 1.5
# Finite sampling and a slight change of viscosity set this tolerance.
assert abs(inferred_rate - bath_rate) < 0.25 * bath_rate

# ---------- direct pair-friction damping of a transverse wave
density = count / box ** 2


def pair_damping(k):
    """Uniform pair structure; wave along x, velocity along y."""
    def integrand(angle, r):
        return (r * (1 - r) ** 2 * np.sin(angle) ** 2
                * 2 * np.sin(0.5 * k * r * np.cos(angle)) ** 2)
    return pair_friction * density * dblquad(integrand, 0, 1, 0, 2 * np.pi)[0]


damping_short = pair_damping(wave)
damping_long = pair_damping(wave / 10)
nu_direct = pair_friction * density * (2 * np.pi / 60) / 16
assert abs(damping_long / (nu_direct * (wave / 10) ** 2) - 1) < 2e-3


# ---------- screened point-force flow, in units of 1/(4 pi eta r)
def along(x):
    return 2 * (1 - (1 + x) * np.exp(-x)) / x ** 2


def across(x):
    return (1 + 1 / x + 1 / x ** 2) * np.exp(-x) - 1 / x ** 2


def fourier_response(x, direction):
    """Radial Fourier integral of the transverse projector over k^2 + 1."""
    def integrand(k):
        y = k * x
        if y < 1e-3:
            core = mp.mpf(1) / 3 - y ** 2 / 30
            sinc = 1 - y ** 2 / 6
        else:
            core = (mp.sin(y) - y * mp.cos(y)) / y ** 3
            sinc = mp.sin(y) / y
        angular = 4 * core if direction == "along" else 2 * sinc - 2 * core
        return k ** 2 / (k ** 2 + 1) * angular
    return float(x / mp.pi * mp.quadosc(integrand, [0, mp.inf], omega=x))


worst_green = 0.0
for x in (0.5, 3.0, 10.0):
    for name, function in (("along", along), ("across", across)):
        difference = abs(fourier_response(x, name) - function(x))
        worst_green = max(worst_green, difference)
assert worst_green < 1e-6


def flow(point):
    """Velocity for unit force along z, with eta = ell = 1."""
    r = np.linalg.norm(point)
    unit = point / r
    force = np.array([0.0, 0.0, 1.0])
    return (across(r) * force + (along(r) - across(r)) * unit[2] * unit) / (4 * np.pi * r)


for r in (1.0, 4.0):
    theta, h = 0.8, 1e-4
    place = r * np.array([np.sin(theta), 0.0, np.cos(theta)])
    hx, hy, hz = h * np.eye(3)
    curl_y = ((flow(place + hz)[0] - flow(place - hz)[0])
              - (flow(place + hx)[2] - flow(place - hx)[2])) / (2 * h)
    expected = np.sin(theta) * (1 + r) * np.exp(-r) / (4 * np.pi * r ** 2)
    assert abs(curl_y / expected - 1) < 1e-5
    divergence = sum((flow(place + s)[a] - flow(place - s)[a]) / (2 * h)
                     for a, s in enumerate((hx, hy, hz)))
    assert abs(divergence) < 1e-7

# ---------- continuum example with round parameters
nu, mass_density, gamma, force = 1e-6, 1000.0, 1e10, 1e-12
eta = nu * mass_density
ell = np.sqrt(nu / gamma)

print("FOKKER-PLANCK TEST (reduced units)")
print(f"residual/rho, w_D = w_R^2: {good_residual:.1e}")
print(f"residual/rho, w_D = w_R: {bad_residual:.5f}")
print(f"pair formula, w_D = w_R: {bad_formula:.5f}")
print("PARTICLE FLUID (reduced units: cutoff = mass = kT = 1)")
print(f"particles: {count}; box side: {box:.1f}; density: {density:.1f}")
print(f"pair friction: {pair_friction:.1f}; noise strength: {noise_strength:.1f}")
print(f"repulsion strength: {repulsion:.1f}; time step: {step:.2f}")
print(f"temperature, w_D = w_R^2: {temperature_good:.3f}")
print(f"temperature, w_D = w_R: {temperature_bad:.3f}")
print(f"driving force per mass: {push:.2f}; wave number: {wave:.4f}")
print(f"steps per driven run: {run_steps}; discarded: {warm_steps}")
print(f"amplitude, pair thermostat: {amp_pair:.3f} +- {err_pair:.3f}")
print(f"amplitude, Langevin added: {amp_bath:.3f} +- {err_bath:.3f}")
print(f"Langevin rate put in: {bath_rate:.3f}")
print(f"Langevin rate from flow: {inferred_rate:.3f} +- {inferred_error:.3f}")
print(f"kinematic viscosity: {viscosity_pair:.3f}")
print(f"screening length: {length_sim:.3f}")
print(f"largest |total momentum component|, pair: {largest_momentum:.1e}")
print(f"mean P_component^2/(N m kT), Langevin: {bath_momentum_ratio:.3f}")
print("DIRECT PAIR-FRICTION DAMPING (uniform pair structure)")
print(f"rate at k = {wave:.4f}: {damping_short:.5f}")
print(f"rate at k = {wave / 10:.5f}: {damping_long:.7f}")
print(f"direct viscosity contribution: {nu_direct:.5f}")
print("CONTINUUM POINT-FORCE EXAMPLE")
print(f"kinematic viscosity: {nu:.1e} m^2/s; density: {mass_density:.0f} kg/m^3")
print(f"dynamic viscosity: {eta:.1e} Pa s; force: {force * 1e12:.1f} pN")
print(f"friction rate: {gamma * 1e-12:.2f} ps^-1; length: {ell * 1e9:.2f} nm")
print(f"largest Green-function quadrature difference: {worst_green:.1e}")
print("flow in mm/s: Oseen along, screened along, Oseen across, screened across")
for x in (0.1, 1.0, 3.0, 10.0):
    scale = force / (4 * np.pi * eta * x * ell) * 1e3
    print(f"r = {x * ell * 1e9:.0f} nm: {scale:.4f}, {scale * along(x):.4f}, "
          f"{scale / 2:.4f}, {scale * across(x):.4f}")
print("ratios to Oseen flow: along, across; direction average exp(-r/ell)")
for x in (0.1, 1.0, 3.0, 10.0):
    print(f"r/ell = {x:.1f}: {along(x):.4f}, {2 * across(x):.4f}; {np.exp(-x):.6f}")
for rate in (0.001, 0.01, 0.1, 1.0):
    print(f"gamma = {rate:.3f} ps^-1: ell = {np.sqrt(nu / (rate * 1e12)) * 1e9:.2f} nm")
print("success")
```

Output:

```
FOKKER-PLANCK TEST (reduced units)
residual/rho, w_D = w_R^2: 4.8e-17
residual/rho, w_D = w_R: 1.96304
pair formula, w_D = w_R: 1.96304
PARTICLE FLUID (reduced units: cutoff = mass = kT = 1)
particles: 108; box side: 6.0; density: 3.0
pair friction: 4.5; noise strength: 3.0
repulsion strength: 10.0; time step: 0.04
temperature, w_D = w_R^2: 0.999
temperature, w_D = w_R: 0.362
driving force per mass: 0.25; wave number: 1.0472
steps per driven run: 7000; discarded: 800
amplitude, pair thermostat: 0.890 +- 0.024
amplitude, Langevin added: 0.330 +- 0.011
Langevin rate put in: 0.500
Langevin rate from flow: 0.477 +- 0.027
kinematic viscosity: 0.256
screening length: 0.716
largest |total momentum component|, pair: 9.2e-14
mean P_component^2/(N m kT), Langevin: 1.074
DIRECT PAIR-FRICTION DAMPING (uniform pair structure)
rate at k = 1.0472: 0.09533
rate at k = 0.10472: 0.0009688
direct viscosity contribution: 0.08836
CONTINUUM POINT-FORCE EXAMPLE
kinematic viscosity: 1.0e-06 m^2/s; density: 1000 kg/m^3
dynamic viscosity: 1.0e-03 Pa s; force: 1.0 pN
friction rate: 0.01 ps^-1; length: 10.00 nm
largest Green-function quadrature difference: 2.5e-16
flow in mm/s: Oseen along, screened along, Oseen across, screened across
r = 1 nm: 79.5775, 74.4661, 39.7887, 34.7716
r = 10 nm: 7.9577, 4.2055, 3.9789, 0.8247
r = 30 nm: 2.6526, 0.4721, 1.3263, -0.1040
r = 100 nm: 0.7958, 0.0159, 0.3979, -0.0079
ratios to Oseen flow: along, across; direction average exp(-r/ell)
r/ell = 0.1: 0.9358, 0.8739; 0.904837
r/ell = 1.0: 0.5285, 0.2073; 0.367879
r/ell = 3.0: 0.1780, -0.0784; 0.049787
r/ell = 10.0: 0.0200, -0.0199; 0.000045
gamma = 0.001 ps^-1: ell = 31.62 nm
gamma = 0.010 ps^-1: ell = 10.00 nm
gamma = 0.100 ps^-1: ell = 3.16 nm
gamma = 1.000 ps^-1: ell = 1.00 nm
success
```
